# Diagonal Fock elements of localized orbitals do not give MP2: test program

```python
# Result under test: the canonical MP2 formula evaluated with diagonal Fock
# elements of localized occupied orbitals (E_diag) is not MP2. The difference is
# the sum of terms with n >= 1 insertions of the off-diagonal occupied Fock matrix.
# Symbols: K[i,j,a,b] = (ia|jb); F = occupied Fock block; ev = virtual energies;
# D = ev_a + ev_b - F_ii - F_jj; e_n = energy term with n insertions.
# Closed shell, real orbitals, canonical virtuals, atomic units inside.
import numpy as np
from scipy import constants
from pyscf import gto, scf, mp, ao2mo
from pyscf.fci import direct_spin1

BOND = 1.4  # bohr


def h2_chain(n_mol, gap, basis):
    atoms = []
    for m in range(n_mol):
        z = m * (BOND + gap)
        atoms += [("H", (0.0, 0.0, z)), ("H", (0.0, 0.0, z + BOND))]
    mol = gto.M(atom=atoms, basis=basis, unit="Bohr", verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-13
    mf.conv_tol_grad = 1e-8
    mf.kernel()
    assert mf.converged
    return mol, mf


def localized_data(mol, mf):
    """Boys orbitals of a linear chain: eigenvectors of z in the occupied space."""
    n_occ = mol.nelectron // 2
    c_occ, c_vir = mf.mo_coeff[:, :n_occ], mf.mo_coeff[:, n_occ:]
    x, y, z = [c_occ.T @ r @ c_occ for r in mol.intor("int1e_r")]
    assert max(abs(x).max(), abs(y).max()) < 1e-7
    loc = c_occ @ np.linalg.eigh(z)[1]
    # fix phases so that each bond orbital has a positive coefficient sum
    loc = loc * np.where(loc.sum(axis=0) < 0, -1.0, 1.0)
    fock = loc.T @ mf.get_fock() @ loc
    n_vir = c_vir.shape[1]
    eri = ao2mo.general(mf._eri, (loc, c_vir, loc, c_vir), compact=False)
    K = eri.reshape(n_occ, n_vir, n_occ, n_vir).transpose(0, 2, 1, 3).copy()
    return loc, c_vir, fock, mf.mo_energy[n_occ:], K


def pair_energy(K, t):
    return float(np.sum((2 * K - K.transpose(0, 1, 3, 2)) * t))


def denominators(F, ev):
    d = np.diag(F)
    return (ev[None, None, :, None] + ev[None, None, None, :]
            - d[:, None, None, None] - d[None, :, None, None])


def insertion_terms(K, F, ev, n_max):
    D = denominators(F, ev)
    off = F - np.diag(np.diag(F))
    t = -K / D
    terms = [pair_energy(K, t)]
    for _ in range(n_max):
        t = (np.einsum("ik,kjab->ijab", off, t)
             + np.einsum("kj,ikab->ijab", off, t)) / D
        terms.append(pair_energy(K, t))
    return np.array(terms)


def solved_mp2(K, F, ev):
    """Direct linear solution of the amplitude equations, F not diagonalized."""
    o, v = len(F), len(ev)
    one = np.eye(o)
    coupling = np.kron(F, one) + np.kron(one, F)
    sums = (ev[:, None] + ev[None, :]).reshape(-1)
    A = sums[:, None, None] * np.eye(o * o) - coupling
    rhs = -K.reshape(o * o, v * v).T[:, :, None]
    t = np.linalg.solve(A, rhs)[:, :, 0].T.reshape(K.shape)
    return pair_energy(K, t)


def convergence_data(F, ev):
    """Largest eigenvalue of sign-reversed F, and spectral radius of iteration."""
    d, one = np.diag(F), np.eye(len(F))
    off = F - np.diag(d)
    flipped_top = np.linalg.eigvalsh(np.diag(d) - off).max()
    D = (2 * ev.min() - d[:, None] - d[None, :]).reshape(-1)
    step = (np.kron(off, one) + np.kron(one, off)) / D[:, None]
    radius = abs(np.linalg.eigvals(step)).max()
    assert (radius < 1) == (flipped_top < ev.min())
    return flipped_top, radius


# ---- order counting from the definition, in the full determinant space ----
def operator_matrix(apply, n_str):
    size = n_str * n_str
    out = np.zeros((size, size))
    for col in range(size):
        unit = np.zeros(size)
        unit[col] = 1.0
        out[:, col] = apply(unit.reshape(n_str, n_str)).reshape(-1)
    return out


def rs_energies(h0, V, order):
    """Rayleigh-Schroedinger energies; determinant 0 is the reference."""
    gap0 = h0[0] - h0
    gap0[0] = 1.0
    psi = [np.eye(len(h0))[0]]
    energy = [h0[0]]
    for n in range(1, order + 1):
        v_psi = V @ psi[n - 1]
        energy.append(v_psi[0])
        rhs = v_psi - sum(energy[k] * psi[n - k] for k in range(1, n))
        new = rhs / gap0
        new[0] = 0.0
        psi.append(new)
    return np.array(energy)


mol3, mf3 = h2_chain(3, 2.0, "sto-3g")
loc3, vir3, F3, ev3, K3 = localized_data(mol3, mf3)
C3 = np.hstack([loc3, vir3])
norb, nelec, n_str = 6, (3, 3), 20
fock3 = C3.T @ mf3.get_fock() @ C3
h1 = C3.T @ mf3.get_hcore() @ C3
h2 = direct_spin1.absorb_h1e(h1, ao2mo.kernel(mf3._eri, C3), norb, nelec, 0.5)
H_full = operator_matrix(
    lambda c: direct_spin1.contract_2e(h2, c, norb, nelec), n_str)
F_full = operator_matrix(
    lambda c: direct_spin1.contract_1e(fock3, c, norb, nelec), n_str)
h0 = np.diag(F_full).copy()
F_off = F_full - np.diag(h0)
W = H_full - F_full
assert abs(F_off[:, 0]).max() < 1e-6
rs = {m: rs_energies(h0, m * W + F_off, 4) for m in (1, -1, 2, -2)}
even1, even2 = (rs[1] + rs[-1]) / 2, (rs[2] + rs[-2]) / 2
# order 4 is c2 m^2 + c3 m^3 + c4 m^4 in the interaction strength m
quadratic = np.array([rs[1][2], even1[3], (16 * even1[4] - even2[4]) / 12])
terms3 = insertion_terms(K3, F3, ev3, 2)
assert np.allclose(quadratic, terms3, atol=1e-8, rtol=0)
assert abs(terms3[1]) > 1e-6 and abs(terms3[2]) > 1e-6

print("Determinant-space check: 3 H2, STO-3G, gap 2.0 bohr")
for n in range(3):
    print(f" order {n+2}, quadratic in interaction: {1e3*quadratic[n]:.5f}"
          f" mEh; insertion formula: {1e3*terms3[n]:.5f} mEh")

# ---- two-bond model and a ring whose insertion series diverges ----
alpha, beta, e_vir, k_int = -0.5, -0.1, 0.2, 0.1
F2 = np.array([[alpha, beta], [beta, alpha]])
K2 = k_int * np.eye(2)[:, :, None, None]
model_diag = insertion_terms(K2, F2, np.array([e_vir]), 0)[0]
model_mp2 = solved_mp2(K2, F2, np.array([e_vir]))
delta = 2 * e_vir - 2 * alpha
ratio_formula = 1 / (1 - 4 * beta**2 / delta**2)
assert abs(model_mp2 / model_diag - ratio_formula) < 1e-12
print(f"Two-bond model: alpha={alpha}, beta={beta}, e_vir={e_vir},"
      f" K={k_int} Eh")
print(f" Delta={delta:.3f} Eh; E_diag={1e3*model_diag:.4f} mEh;"
      f" MP2={1e3*model_mp2:.4f} mEh; ratio={model_mp2/model_diag:.5f}")

ring_alpha, ring_beta, ring_vir = -0.5, -0.4, 0.1
F_ring = (ring_alpha - ring_beta) * np.eye(3) + ring_beta * np.ones((3, 3))
K_ring = k_int * np.eye(3)[:, :, None, None]
ev_ring = np.array([ring_vir])
ring_terms = insertion_terms(K_ring, F_ring, ev_ring, 30)
ring_mp2 = solved_mp2(K_ring, F_ring, ev_ring)
ring_canonical = -k_int**2 * np.sum(
    1 / (2 * ring_vir - 2 * np.linalg.eigvalsh(F_ring)))
assert abs(ring_mp2 - ring_canonical) < 1e-12
ring_top, ring_radius = convergence_data(F_ring, ev_ring)
assert ring_radius > 1 and abs(ring_terms[30]) > 10 * abs(ring_terms[10])
print(f"Ring model: alpha={ring_alpha}, beta={ring_beta},"
      f" e_vir={ring_vir}, K={k_int} Eh")
print(f" highest occupied={np.linalg.eigvalsh(F_ring).max():.3f} Eh;"
      f" top of sign-reversed F={ring_top:.3f} Eh")
print(f" spectral radius={ring_radius:.4f}; MP2={1e3*ring_mp2:.3f} mEh")
print(f" e_0={1e3*ring_terms[0]:.3f}, e_10={1e3*ring_terms[10]:.3f},"
      f" e_30={1e3*ring_terms[30]:.3f} mEh")

# ---- real chain ----
N_MOL, BASIS, MAIN_GAP = 6, "6-31g**", 2.5
to_kj = constants.physical_constants["Hartree energy"][0] * constants.N_A / 1e3
rng = np.random.default_rng(7)
table = []
for gap in (2.0, 2.5, 3.0, 4.0):
    mol, mf = h2_chain(N_MOL, gap, BASIS)
    loc, c_vir, F, ev, K = localized_data(mol, mf)
    e_mp2 = float(mp.MP2(mf).kernel()[0])
    terms = insertion_terms(K, F, ev, 80)
    partial = np.cumsum(terms)
    top, radius = convergence_data(F, ev)
    assert radius < 1
    assert abs(partial[-1] - e_mp2) < 1e-8
    assert np.all(terms[0::2] <= 1e-12)
    assert np.all(partial[1::2] >= e_mp2 - 1e-8)
    table.append((gap, F[2, 3], terms[0], e_mp2, terms[1], terms[2], radius))
    if gap != MAIN_GAP:
        continue
    assert abs(terms[0] - e_mp2) > 1e-5
    e_solved = solved_mp2(K, F, ev)
    assert abs(e_solved - e_mp2) < 1e-8
    Q = np.linalg.qr(rng.normal(size=F.shape))[0]
    K_rot = np.einsum("ip,jq,ijab->pqab", Q, Q, K, optimize=True)
    F_rot = Q.T @ F @ Q
    e_rot = solved_mp2(K_rot, F_rot, ev)
    diag_rot = insertion_terms(K_rot, F_rot, ev, 0)[0]
    assert abs(e_rot - e_mp2) < 1e-8
    same_bond = K * np.eye(N_MOL)[:, :, None, None]
    bond_terms = insertion_terms(same_bond, F, ev, 2)
    err = terms[0] - e_mp2
    print(f"Main chain: {N_MOL} H2, RHF/{BASIS}, bond {BOND} bohr,"
          f" gap {gap} bohr")
    print(f" basis functions={mol.nao}; occupied={len(F)}; virtual={len(ev)}")
    print(f" RHF energy={mf.e_tot:.6f} Eh")
    print(" canonical occupied energies (Eh): "
          + " ".join(f"{e:.4f}" for e in mf.mo_energy[:N_MOL]))
    print(" localized f_ii (Eh): " + " ".join(f"{e:.4f}" for e in np.diag(F)))
    print(f" central f_34={F[2,3]:.5f}, f_35={F[2,4]:.5f} Eh")
    print(f" lowest virtual={ev.min():.4f} Eh; top of sign-reversed"
          f" F={top:.4f} Eh; spectral radius={radius:.4f}")
    print(f" E_diag={1e3*terms[0]:.4f} mEh; canonical MP2={1e3*e_mp2:.4f} mEh")
    print(f" amplitude equations, localized={1e3*e_solved:.4f} mEh")
    print(f" random occupied rotation: solved={1e3*e_rot:.4f} mEh;"
          f" diagonal formula={1e3*diag_rot:.4f} mEh")
    print(f" E_diag - MP2={1e3*err:.4f} mEh = {to_kj*err:.4f} kJ/mol;"
          f" relative to |MP2|={100*err/abs(e_mp2):.3f} %")
    for n in range(7):
        print(f" n={n}: e_n={1e3*terms[n]:.5f} mEh;"
              f" partial sum - MP2={1e3*(partial[n]-e_mp2):.5f} mEh")
    print(f" i=j pairs only: e_0={1e3*bond_terms[0]:.4f},"
          f" e_1={1e3*bond_terms[1]:.5f}, e_2={1e3*bond_terms[2]:.5f} mEh")

print("Gap scan, same chain (gap bohr; f_34 Eh; energies mEh)")
for gap, f34, e_diag, e_mp2, e1, e2, radius in table:
    print(f" gap={gap}: f_34={f34:.5f}; E_diag={1e3*e_diag:.4f};"
          f" MP2={1e3*e_mp2:.4f}; diff={1e3*(e_diag-e_mp2):.4f};"
          f" e_1={1e3*e1:.4f}; e_2={1e3*e2:.4f}; radius={radius:.4f}")
print("OK")
```

Printed output:

```
Determinant-space check: 3 H2, STO-3G, gap 2.0 bohr
 order 2, quadratic in interaction: -40.43375 mEh; insertion formula: -40.43375 mEh
 order 3, quadratic in interaction: -0.32873 mEh; insertion formula: -0.32873 mEh
 order 4, quadratic in interaction: -0.24378 mEh; insertion formula: -0.24378 mEh
Two-bond model: alpha=-0.5, beta=-0.1, e_vir=0.2, K=0.1 Eh
 Delta=1.400 Eh; E_diag=-14.2857 mEh; MP2=-14.5833 mEh; ratio=1.02083
Ring model: alpha=-0.5, beta=-0.4, e_vir=0.1, K=0.1 Eh
 highest occupied=-0.100 Eh; top of sign-reversed F=0.300 Eh
 spectral radius=1.3333; MP2=-53.571 mEh
 e_0=-25.000, e_10=-148.270, e_30=-46663.881 mEh
Main chain: 6 H2, RHF/6-31g**, bond 1.4 bohr, gap 2.5 bohr
 basis functions=60; occupied=6; virtual=54
 RHF energy=-6.702178 Eh
 canonical occupied energies (Eh): -0.7173 -0.6899 -0.6462 -0.5901 -0.5293 -0.4778
 localized f_ii (Eh): -0.6021 -0.6117 -0.6115 -0.6115 -0.6117 -0.6021
 central f_34=-0.06522, f_35=0.00935 Eh
 lowest virtual=0.1754 Eh; top of sign-reversed F=-0.5040 Eh; spectral radius=0.1686
 E_diag=-169.6395 mEh; canonical MP2=-170.3363 mEh
 amplitude equations, localized=-170.3363 mEh
 random occupied rotation: solved=-170.3363 mEh; diagonal formula=-169.7187 mEh
 E_diag - MP2=0.6968 mEh = 1.8294 kJ/mol; relative to |MP2|=0.409 %
 n=0: e_n=-169.63949 mEh; partial sum - MP2=0.69677 mEh
 n=1: e_n=-0.36993 mEh; partial sum - MP2=0.32683 mEh
 n=2: e_n=-0.31985 mEh; partial sum - MP2=0.00698 mEh
 n=3: e_n=-0.00427 mEh; partial sum - MP2=0.00271 mEh
 n=4: e_n=-0.00259 mEh; partial sum - MP2=0.00012 mEh
 n=5: e_n=-0.00008 mEh; partial sum - MP2=0.00004 mEh
 n=6: e_n=-0.00003 mEh; partial sum - MP2=0.00000 mEh
 i=j pairs only: e_0=-155.3132, e_1=0.00000, e_2=-0.29669 mEh
Gap scan, same chain (gap bohr; f_34 Eh; energies mEh)
 gap=2.0: f_34=-0.10295; E_diag=-181.0674; MP2=-183.0618; diff=1.9944; e_1=-1.0398; e_2=-0.8930; radius=0.2752
 gap=2.5: f_34=-0.06522; E_diag=-169.6395; MP2=-170.3363; diff=0.6968; e_1=-0.3699; e_2=-0.3199; radius=0.1686
 gap=3.0: f_34=-0.04106; E_diag=-164.0271; MP2=-164.2880; diff=0.2609; e_1=-0.1412; e_2=-0.1190; radius=0.1037
 gap=4.0: f_34=-0.01608; E_diag=-160.2943; MP2=-160.3323; diff=0.0380; e_1=-0.0210; e_2=-0.0171; radius=0.0395
OK
```
